# Solving the Dynamic Kubo-Toyabe Volterra Equation: Scheme, Limits and Step Errors: verification in Python

```python
"""Dynamic Kubo-Toyabe function in zero field, strong-collision model.

Result under test: the solution G of
    G(t) = exp(-nu t) g(t) + nu * int_0^t exp(-nu t') g(t') G(t-t') dt'
decays at late times as A exp(-lambda t), with lambda -> 2 nu/3 and A -> 1/3
for nu << Delta, and lambda -> 2 Delta^2/nu and A -> 1 for nu >> Delta.

Symbols: Delta = field width times muon gyromagnetic ratio, nu = collision
rate, g = static Kubo-Toyabe function.  Internally x = Delta*t, r = nu/Delta,
h = step in x, u = Laplace variable in units of Delta.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx, binom


def static_kt(x):
    return 1/3 + 2/3*(1 - x**2)*np.exp(-x**2/2)


def volterra(g, p, balanced=True):
    """Trapezoidal solution; g sampled on the grid, p = nu times step."""
    w = 2*np.tanh(p/2) if balanced else p
    a = g*np.exp(-p*np.arange(len(g)))
    G = np.ones(len(g))
    for n in range(1, len(g)):
        memory = np.dot(a[1:n], G[n-1:0:-1])
        G[n] = (a[n]*(1 + w/2) + w*memory)/(1 - w/2)
    return G


def solve(r, h, xmax, balanced=True):
    x = h*np.arange(int(round(xmax/h)) + 1)
    return volterra(static_kt(x), r*h, balanced)


H = 0.005
XMAX = 30.0


def converged(r):
    """Richardson extrapolation from steps H and H/2."""
    return (4*solve(r, H/2, XMAX)[::2] - solve(r, H, XMAX))/3


def at(G, x, h=H):
    return G[int(round(x/h))]


def slope(G, h, x1, x2):
    i, j = int(round(x1/h)), int(round(x2/h))
    return np.log(G[i]/G[j])/((j - i)*h)


def E(u):
    return np.sqrt(np.pi/2)*erfcx(u/np.sqrt(2))


def ghat(u):
    return 1/(3*u) + 2/3*u*(1 - u*E(u))


def ghat_slope(u):
    return -1/(3*u**2) + 2/3*(1 + u**2 - (2*u + u**3)*E(u))


def late_decay(r):
    """Root u*, rate lambda/Delta and amplitude A of the late exponential."""
    u = brentq(lambda v: r*ghat(v) - 1, r/3, r, xtol=1e-16)
    return u, r - u, -1/(r**2*ghat_slope(u))


def invert_laplace(r, x, terms=100, m=12):
    """Fourier-series inversion of the transform with Euler summation."""
    c = 18.4
    k = np.arange(terms + m + 1)
    s = (c + 2j*np.pi*k)/(2*x)
    F = (ghat(s + r)/(1 - r*ghat(s + r))).real
    F[0] /= 2
    partial = np.cumsum((-1.0)**k*F)
    mean = np.sum(binom(m, np.arange(m + 1))*partial[terms:])/2**m
    return np.exp(c/2)/x*mean


# Static function from the average over the field magnitude
for x in (0.5, 1.7, 4.0):
    avg = quad(lambda b: np.sqrt(2/np.pi)*b**2*np.exp(-b**2/2)
               * (1/3 + 2/3*np.cos(b*x)), 0, 12)[0]
    assert abs(avg - static_kt(x)) < 1e-8
g_min = static_kt(np.linspace(0, 12, 120001)).min()
assert g_min > 0 and abs(g_min - (1/3 - 4/3*np.exp(-1.5))) < 1e-8

# Laplace transform and its derivative from quadrature
for u in (0.3, 1.0, 4.0):
    q0 = quad(lambda x: static_kt(x)*np.exp(-u*x), 0, np.inf)[0]
    q1 = quad(lambda x: -x*static_kt(x)*np.exp(-u*x), 0, np.inf)[0]
    assert abs(q0 - ghat(u)) < 1e-7 and abs(q1 - ghat_slope(u)) < 1e-6

# Volterra solution against numerical Laplace inversion
ratios = (0.1, 1.0, 10.0)
sol = {r: converged(r) for r in ratios}
dev_laplace = max(abs(at(sol[r], x) - invert_laplace(r, x))
                  for r in ratios for x in (0.5, 1.0, 3.0, 8.0, 20.0))
assert dev_laplace < 1e-6

# Volterra solution against spins rotating in randomly renewed fields
rng = np.random.default_rng(7)
n_spin = 200000
spin = np.tile([0.0, 0.0, 1.0], (n_spin, 1))
field = rng.normal(size=(n_spin, 3))
wait = rng.exponential(1.0, n_spin)
mc_rows = []
for x in (1.0, 2.0, 3.0, 4.0):
    left = np.ones(n_spin)
    while left.max() > 0:
        step = np.minimum(left, wait)
        size = np.linalg.norm(field, axis=1)
        axis = field/size[:, None]
        cos = np.cos(size*step)[:, None]
        sin = np.sin(size*step)[:, None]
        along = np.sum(axis*spin, axis=1)[:, None]
        spin = spin*cos + np.cross(axis, spin)*sin + axis*along*(1 - cos)
        left = left - step
        wait = wait - step
        hit = wait <= 0
        field[hit] = rng.normal(size=(hit.sum(), 3))
        wait[hit] = rng.exponential(1.0, hit.sum())
    mean = spin[:, 2].mean()
    err = spin[:, 2].std()/np.sqrt(n_spin)
    mc_rows.append((x, mean, err, at(sol[1.0], x)))
    assert abs(mean - at(sol[1.0], x)) < 4.5*err

# Late rate and amplitude of the Volterra solution against the root u*
late = {}
for r in ratios:
    u, lam, amp = late_decay(r)
    lam_num = slope(sol[r], H, 20, 30)
    amp_num = at(sol[r], 25)*np.exp(lam*25)
    late[r] = (u, lam, amp, lam_num, amp_num)
    assert abs(lam_num/lam - 1) < 1e-5
    assert abs(amp_num/amp - 1) < 1e-4

# Leading laws and first corrections in both limits
r = 0.01
_, lam, amp = late_decay(r)
assert abs((lam - 2*r/3)/r**3 + 2/27) < 5e-4
assert abs((3*amp - 1)/r**2 - 2/3) < 6e-3
r = 30.0
_, lam, amp = late_decay(r)
assert abs((lam*r/2 - 1)*r**2 + 1) < 0.01
assert abs((amp - 1)*r**2 - 2) < 0.02

# The tail (slow limit) and the whole curve (fast limit) approach the laws
xs = H*np.arange(len(sol[1.0]))
tail = xs >= 6


def slow_gap(G, r):
    return np.max(np.abs(G - np.exp(-2*r*xs/3)/3)[tail])


def fast_gap(G, r):
    return np.max(np.abs(G - np.exp(-2*xs/r)))


gap_slow, gap_slow2 = slow_gap(sol[0.1], 0.1), slow_gap(converged(0.05), 0.05)
gap_fast, gap_fast2 = fast_gap(sol[10.0], 10.0), fast_gap(converged(20.0), 20.0)
assert gap_slow < 0.005 and gap_slow2 < 0.4*gap_slow
assert gap_fast < 0.025 and gap_fast2 < 0.3*gap_fast

# One maximum of the late rate as a function of collision rate
scan = np.array([late_decay(r)[1] for r in np.logspace(-2, 2, 400)])
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1
best = minimize_scalar(lambda r: -late_decay(r)[1], bounds=(0.3, 8),
                       method="bounded", options={"xatol": 1e-8})
r_max, lam_max = best.x, -best.fun
near = [slope(converged(f*r_max), H, 20, 30) for f in (0.7, 1.0, 1.4)]
assert near[1] > near[0] and near[1] > near[2]
assert abs(near[1]/lam_max - 1) < 1e-4

# Step errors of the plain and balanced rules
flat = np.ones(200)
flat_balanced = volterra(flat, 0.5)[-1]
flat_plain = volterra(flat, 0.5, False)[-1]
assert abs(flat_balanced - 1) < 1e-10 and flat_plain > 1.1
r, h_test = 10.0, 0.02
u, lam, amp = late[r][:3]
rate_plain = slope(solve(r, h_test, 20, False), h_test, 10, 20)
rate_bal = slope(solve(r, h_test, 20), h_test, 10, 20)
shift_plain = -amp*r**2*h_test**2*u/12
shift_bal = lam*amp*(r*h_test)**2/12
assert abs((rate_plain - lam)/shift_plain - 1) < 0.05
assert abs((rate_bal - lam)/shift_bal - 1) < 0.05
h_crit = np.sqrt(24)/r**2
h_big, h_small = 1.2*h_crit, 0.8*h_crit
grow = slope(solve(r, h_big, 12, False), h_big, 6, 12)
decay = slope(solve(r, h_small, 12, False), h_small, 6, 12)
cured = slope(solve(r, h_big, 12), h_big, 6, 12)
assert grow < 0 < decay and abs(cured/lam - 1) < 0.05

# Worked example in microseconds
D = 0.4
gamma = 2*abs(constants.value("muon mag. mom."))/constants.hbar
print(f"Delta = {D:.2f} /us; gamma_mu = {gamma:.5e} rad/s/T")
print(f"field width per component = {D*1e6/gamma*1e3:.4f} mT")
print(f"minimum of static g = {g_min:.5f} at t = {np.sqrt(3)/D:.3f} us")
print("Two hand steps, nu = 0.40 /us, h = 1 us:")
hx = D*1.0
hand = solve(1.0, hx, 2*hx)
g1, g2 = static_kt(hx), static_kt(2*hx)
print(f" w = {2*np.tanh(hx/2):.6f}, g1 = {g1:.6f}, g2 = {g2:.6f}")
print(f" a1 = {g1*np.exp(-hx):.6f}, a2 = {g2*np.exp(-2*hx):.6f}")
print(f" G1 = {hand[1]:.6f}, G2 = {hand[2]:.6f}")
print(f" converged: {at(sol[1.0], hx):.6f}, {at(sol[1.0], 2*hx):.6f}")
print("G(t); slow law exp(-2nu t/3)/3, fast law exp(-2Delta^2 t/nu)")
print("t/us static nu=0.04 slowlaw nu=0.4 nu=4 fastlaw (nu in /us)")
for t in (1, 2, 5, 10, 20, 40):
    x = D*t
    print(f"{t:3d} {static_kt(x):.5f} {at(sol[0.1], x):.5f} "
          f"{np.exp(-0.2*x/3)/3:.5f} {at(sol[1.0], x):.5f} "
          f"{at(sol[10.0], x):.5f} {np.exp(-0.2*x):.5f}")
print("Late decay, rates in /us (root = from u*, num = from Volterra):")
for r in ratios:
    u, lam, amp, lam_num, amp_num = late[r]
    print(f" nu={r*D:.2f}: u*Delta={u*D:.6f} root={lam*D:.6f} "
          f"num={lam_num*D:.6f}")
    print(f"   A root={amp:.5f} num={amp_num:.5f}; "
          f"2nu/3={2*r*D/3:.6f} 2Delta^2/nu={2*D/r:.6f}")
print(f"slow law with correction, nu=0.04: {D*(0.2/3-2e-3/27):.6f} /us")
print(f"fast law with correction, nu=4: {D*0.2*(1-0.01):.6f} /us")
print(f"largest gap to slow law, t>=15 us: nu=0.04 {gap_slow:.5f}, "
      f"nu=0.02 {gap_slow2:.5f}")
print(f"largest gap to fast law, all t<=75 us: nu=4 {gap_fast:.5f}, "
      f"nu=8 {gap_fast2:.5f}")
print(f"maximum late rate = {lam_max*D:.5f} /us at nu = {r_max*D:.4f} /us")
print(f" in units of Delta: {lam_max:.5f} at nu/Delta = {r_max:.4f}")
print("Monte Carlo, nu = 0.40 /us: t/us, mean, std error, Volterra")
for x, mean, err, ref in mc_rows:
    print(f" {x/D:5.1f} {mean:.5f} {err:.5f} {ref:.5f}")
print(f"largest gap Volterra - Laplace inversion = {dev_laplace:.1e}")
print(f"Step test, nu = 4 /us, h = {h_test/D:.3f} us, late rates in /us:")
print(f" plain {rate_plain*D:.6f}, predicted {(late[10.0][1]+shift_plain)*D:.6f}")
print(f" balanced {rate_bal*D:.6f}, predicted {(late[10.0][1]+shift_bal)*D:.6f}")
print(f"critical plain step sqrt(24)Delta/nu^2 = {h_crit/D:.4f} us")
print(f" plain rate at 0.8 and 1.2 times it: {decay*D:.5f}, {grow*D:.5f} /us")
print(f" balanced rate at 1.2 times it: {cured*D:.5f} /us")
print(f"Delta=0, nu h=0.5, 199 steps: balanced G={flat_balanced:.6f}, "
      f"plain G={flat_plain:.4g}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Delta = 0.40 /us; gamma_mu = 8.51615e+08 rad/s/T
field width per component = 0.4697 mT
minimum of static g = 0.03583 at t = 4.330 us
Two hand steps, nu = 0.40 /us, h = 1 us:
 w = 0.394751, g1 = 0.850278, g2 = 0.507609
 a1 = 0.569959, a2 = 0.228083
 G1 = 0.850278, G2 = 0.578610
 converged: 0.867755, 0.601572
G(t); slow law exp(-2nu t/3)/3, fast law exp(-2Delta^2 t/nu)
t/us static nu=0.04 slowlaw nu=0.4 nu=4 fastlaw (nu in /us)
  1 0.85028 0.85218 0.32456 0.86776 0.94155 0.92312
  2 0.50761 0.51853 0.31602 0.60157 0.87005 0.85214
  5 0.06266 0.06401 0.29172 0.13516 0.68601 0.67032
 10 0.32998 0.25947 0.25531 0.04826 0.46164 0.44933
 20 0.33333 0.19689 0.19555 0.00445 0.20905 0.20190
 40 0.33333 0.11558 0.11472 0.00004 0.04287 0.04076
Late decay, rates in /us (root = from u*, num = from Volterra):
 nu=0.04: u*Delta=0.013362 root=0.026638 num=0.026638
   A root=0.33545 num=0.33545; 2nu/3=0.026667 2Delta^2/nu=8.000000
 nu=0.40: u*Delta=0.160042 root=0.239958 num=0.239958
   A root=0.54115 num=0.54115; 2nu/3=0.266667 2Delta^2/nu=0.800000
 nu=4.00: u*Delta=3.920779 root=0.079221 num=0.079221
   A root=1.01943 num=1.01943; 2nu/3=2.666667 2Delta^2/nu=0.080000
slow law with correction, nu=0.04: 0.026637 /us
fast law with correction, nu=4: 0.079200 /us
largest gap to slow law, t>=15 us: nu=0.04 0.00174, nu=0.02 0.00063
largest gap to fast law, all t<=75 us: nu=4 0.01844, nu=8 0.00488
maximum late rate = 0.31075 /us at nu = 0.6977 /us
 in units of Delta: 0.77686 at nu/Delta = 1.7441
Monte Carlo, nu = 0.40 /us: t/us, mean, std error, Volterra
   2.5 0.47261 0.00100 0.47251
   5.0 0.13615 0.00128 0.13516
   7.5 0.07558 0.00131 0.07508
  10.0 0.04802 0.00130 0.04826
largest gap Volterra - Laplace inversion = 7.7e-09
Step test, nu = 4 /us, h = 0.050 us, late rates in /us:
 plain 0.065818, predicted 0.065898
 balanced 0.079490, predicted 0.079491
critical plain step sqrt(24)Delta/nu^2 = 0.1225 us
 plain rate at 0.8 and 1.2 times it: 0.02685, -0.04226 /us
 balanced rate at 1.2 times it: 0.08154 /us
Delta=0, nu h=0.5, 199 steps: balanced G=1.000000, plain G=8.622
ALL CHECKS PASSED
```
